# Nitriding Potential from a Hydrogen Reading in Pure Ammonia: test program

```python
"""
Result under test: for a pure NH3 feed at total pressure P, with hydrogen
mole fraction x measured in the whole gas (ammonia included),
    K_N = p_NH3 / p_H2**1.5 = (1 - 4x/3) / (x**1.5 * sqrt(P)),
    S = d ln K_N / d ln x = -(9 - 4x) / (2 (3 - 4x)),  S(0.5) = -3.5.
K_N: nitriding potential; a: dissociated part of the ammonia fed;
d: relative error of the hydrogen reading; f: N2 fraction in the feed;
u: nitrogen atoms taken up by the load per NH3 molecule fed;
r: (hot surface area / feed flow) of sampling line relative to that of
   chamber, for dissociation on surfaces of equal activity.
Errors are quoted as inferred/true - 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp


def inferred_potential(x, pressure):
    return (1 - 4 * x / 3) / (x**1.5 * np.sqrt(pressure))


def sensitivity(x):
    return -(9 - 4 * x) / (2 * (3 - 4 * x))


def balance(x, n_atoms=1.0, h_atoms=3.0):
    """Mole fractions NH3, N2, H2 from atom balances and hydrogen reading."""
    matrix = np.array([[1, 2, 0], [3, 0, 2], [-x, -x, 1 - x]], float)
    moles = np.linalg.solve(matrix, [n_atoms, h_atoms, 0.0])
    return moles / moles.sum()


def potential_from_gas(fractions, pressure):
    partial = fractions * pressure
    return partial[0] / partial[2]**1.5


# Example inputs: rough typical conditions for germanium in ammonia
temperature = 873.0       # K
pressure = 760.0          # Torr
x0 = 0.5
d = 0.01
kT = const.k * temperature / const.e

# Forward test: start from known dissociation and recover K_N from x
for a in (0.05, 0.3, 0.5, 0.8, 0.97):
    moles = np.array([1 - a, a / 2, 1.5 * a])
    gas = moles / moles.sum()
    direct = potential_from_gas(gas, pressure)
    assert np.isclose(inferred_potential(gas[2], pressure), direct,
                      rtol=1e-11)
    assert np.isclose(2 * gas[2] / (3 - 2 * gas[2]), a, rtol=1e-12)
    # Ammonia removed before analysis: the reading no longer depends on a
    assert np.isclose(moles[2] / (moles[1] + moles[2]), 0.75)

# Sensitivities: numerical derivatives of the atom-balance solution
step = 1e-5
table_x = (0.1, 0.3, 0.5, 0.6, 0.7)
slopes = []
for x in (0.001,) + table_x + (0.749,):
    up = potential_from_gas(balance(x * np.exp(step)), pressure)
    down = potential_from_gas(balance(x * np.exp(-step)), pressure)
    slope = np.log(up / down) / (2 * step)
    assert np.isclose(slope, sensitivity(x), rtol=1e-4)
    slopes.append(slope)
assert abs(slopes[0] + 1.5) < 0.01        # low-hydrogen limit
assert abs(slopes[-1]) > 100              # divergence near 3/4
slope_half = slopes[1 + table_x.index(0.5)]
assert abs(slope_half + 3.5) < 1e-6

gas0 = balance(x0)
K0 = potential_from_gas(gas0, pressure)
a0 = 2 * x0 / (3 - 2 * x0)
p_up = potential_from_gas(gas0, pressure * np.exp(step))
p_down = potential_from_gas(gas0, pressure * np.exp(-step))
pressure_slope = np.log(p_up / p_down) / (2 * step)
assert abs(pressure_slope + 0.5) < 1e-6

# Finite reading errors at x = 0.5
errors = {}
for rel in (d, -d, 2 * d):
    ratio = potential_from_gas(balance(x0 * (1 + rel)), pressure) / K0
    assert np.isclose(ratio, (1 - 2 * rel) * (1 + rel)**-1.5, rtol=1e-12)
    errors[rel] = ratio - 1
assert abs(errors[d] + 0.035) < 0.001
assert abs(errors[-d] - 0.035) < 0.001
needed = 0.01 / abs(slope_half)

# Nitrogen chemical potential from the two gas chemical potentials
gas_high = balance(x0 * (1 + d))
shift_mu = kT * (np.log(gas_high[0] / gas0[0])
                 - 1.5 * np.log(gas_high[2] / gas0[2]))
assert np.isclose(shift_mu, kT * sensitivity(x0) * d, rtol=0.02)

# Nitrogen in the feed
f = 0.01
for x in (0.2, 0.5):
    for feed_n2 in (f, 0.1):
        y = balance(x, 1 + feed_n2, 3 * (1 - feed_n2))[0]
        formula = 1 - 4 * x / 3 - feed_n2 * (1 - 2 * x / 3)
        assert np.isclose(y, formula, rtol=1e-11)
K_diluted = potential_from_gas(balance(x0, 1 + f, 3 * (1 - f)), pressure)
err_dilution = K0 / K_diluted - 1

# Nitrogen uptake by a thin Ge3N4 film on both faces of the wafers
film_nm, wafers, diameter_cm = 3.0, 10, 10.0
density = 5.3             # g/cm3, rough
molar_mass = 3 * 72.63 + 4 * 14.007
flow_slm, minutes = 1.0, 30.0
area = wafers * 2 * np.pi * diameter_cm**2 / 4
nitrogen_mol = 4 * density / molar_mass * area * film_nm * 1e-7
litre_per_mol = const.R * 273.15 / const.atm * 1e3
feed_per_min = flow_slm / litre_per_mol
u_mean = nitrogen_mol / (feed_per_min * minutes)
u_burst = nitrogen_mol / feed_per_min     # whole film in one minute
for u in (u_mean, u_burst, 0.05):
    y = balance(x0, 1 - u, 3.0)[0]
    assert np.isclose(y, (1 + u / 2) / (1 - u / 2) / 3, rtol=1e-11)
err_uptake = [K0 / potential_from_gas(balance(x0, 1 - u), pressure) - 1
              for u in (u_mean, u_burst)]

# Further dissociation in the hot sampling line
r = 0.01
rate = a0 * (1 + a0) / (1 - a0)           # from the stirred-chamber balance
line = solve_ivp(lambda s, a: rate * (1 - a) / (1 + a), (0, r), [a0],
                 rtol=1e-10, atol=1e-13)
a_line = line.y[0, -1]
x_line = 1.5 * a_line / (1 + a_line)
rise_x = x_line / x0 - 1
assert np.isclose(rise_x, r / (1 + a0), rtol=0.02)   # to first order in r
err_line = inferred_potential(x_line, pressure) / K0 - 1

# Pressure gauge reading one percent high
gauge = 0.01
err_gauge = inferred_potential(x0, pressure * (1 + gauge)) / K0 - 1
assert np.isclose(err_gauge, pressure_slope * gauge, rtol=0.02)


def log_fugacity(critical_K, critical_bar):
    """Van der Waals second virial estimate of ln(fugacity coefficient)."""
    pc = critical_bar * 1e5
    attraction = 27 * (const.R * critical_K)**2 / (64 * pc)
    covolume = const.R * critical_K / (8 * pc)
    RT = const.R * temperature
    return (covolume - attraction / RT) * pressure * const.torr / RT


# Rough critical data for ammonia and hydrogen
log_activity = log_fugacity(405, 113) - 1.5 * log_fugacity(33, 13)
err_nonideal = np.exp(-log_activity) - 1

print(f"temperature = {temperature:.0f} K")
print(f"total pressure = {pressure:.0f} Torr")
print(f"hydrogen fraction x = {x0:.3f}")
print(f"dissociated part of ammonia a = {a0:.3f}")
for name, value in zip(("NH3", "N2", "H2"), gas0):
    print(f"{name}: fraction {value:.4f}, partial pressure "
          f"{value * pressure:.1f} Torr")
print(f"K_N = {K0:.5f} Torr^-1/2")
print(f"K_N converted = {K0 * np.sqrt(const.atm / const.torr):.4f} atm^-1/2")
for x, slope in zip(table_x, slopes[1:-1]):
    print(f"S at x = {x:.1f}: {slope:.3f}")
print(f"d ln K_N / d ln P = {pressure_slope:.3f}")
print(f"x read as {x0 * (1 + d):.3f}: K_N = {K0 * (1 + errors[d]):.5f} "
      f"Torr^-1/2, error {100 * errors[d]:+.2f} %")
print(f"x read as {x0 * (1 - d):.3f}: K_N = {K0 * (1 + errors[-d]):.5f} "
      f"Torr^-1/2, error {100 * errors[-d]:+.2f} %")
print(f"x read as {x0 * (1 + 2 * d):.3f}: error {100 * errors[2*d]:+.2f} %")
print(f"relative x accuracy for 1 % in K_N = {100 * needed:.2f} %")
print(f"kT = {kT:.4f} eV")
print(f"mu_N shift for x 1 % high = {1000 * shift_mu:.2f} meV")
print("Neglected effects, inferred/true - 1:")
print(f"N2 in feed {100 * f:.1f} %: {100 * err_dilution:+.2f} %")
print(f"hot line, r = {r:.2f}: x rises {100 * rise_x:.3f} %, "
      f"K_N error {100 * err_line:+.2f} %")
print(f"gauge {100 * gauge:.1f} % high: {100 * err_gauge:+.2f} %")
print(f"non-ideal gas (rough): {100 * err_nonideal:+.3f} %")
print(f"film {film_nm:.1f} nm, {wafers} wafers of {diameter_cm:.0f} cm")
print(f"film density (rough) = {density:.1f} g/cm3")
print(f"coated area = {area:.0f} cm2")
print(f"feed {flow_slm:.1f} slm (0 deg C, 1 atm) for {minutes:.0f} min")
print(f"nitrogen in film = {nitrogen_mol:.2e} mol")
print(f"ammonia fed = {feed_per_min * minutes:.3f} mol")
print(f"mean uptake u = {u_mean:.2e}: error {100 * err_uptake[0]:+.4f} %")
print(f"film grown in 1 min, u = {u_burst:.2e}: "
      f"error {100 * err_uptake[1]:+.3f} %")
print("no test failed")
```

Printed output:

```
temperature = 873 K
total pressure = 760 Torr
hydrogen fraction x = 0.500
dissociated part of ammonia a = 0.500
NH3: fraction 0.3333, partial pressure 253.3 Torr
N2: fraction 0.1667, partial pressure 126.7 Torr
H2: fraction 0.5000, partial pressure 380.0 Torr
K_N = 0.03420 Torr^-1/2
K_N converted = 0.9428 atm^-1/2
S at x = 0.1: -1.654
S at x = 0.3: -2.167
S at x = 0.5: -3.500
S at x = 0.6: -5.500
S at x = 0.7: -15.500
d ln K_N / d ln P = -0.500
x read as 0.505: K_N = 0.03302 Torr^-1/2, error -3.45 %
x read as 0.495: K_N = 0.03541 Torr^-1/2, error +3.55 %
x read as 0.510: error -6.81 %
relative x accuracy for 1 % in K_N = 0.29 %
kT = 0.0752 eV
mu_N shift for x 1 % high = -2.64 meV
Neglected effects, inferred/true - 1:
N2 in feed 1.0 %: +2.04 %
hot line, r = 0.01: x rises 0.660 %, K_N error -2.29 %
gauge 1.0 % high: -0.50 %
non-ideal gas (rough): +0.078 %
film 3.0 nm, 10 wafers of 10 cm
film density (rough) = 5.3 g/cm3
coated area = 1571 cm2
feed 1.0 slm (0 deg C, 1 atm) for 30 min
nitrogen in film = 3.65e-05 mol
ammonia fed = 1.338 mol
mean uptake u = 2.72e-05: error -0.0027 %
film grown in 1 min, u = 8.17e-04: error -0.082 %
no test failed
```
